# Free-electron plasmon energy of polyhydroxystyrene from composition and density: a program that tests the result

```python
# Result under test: the free-electron plasmon energy of polyhydroxystyrene,
# sqrt(4*pi*n) in atomic units, is about 19 eV for 46 valence electrons
# per C8H8O repeat unit and a mass density of 1.16 g/cm^3.
# n: valence electrons per volume; s: common displacement of the electrons;
# L: slab thickness; N: number of electrons moving together;
# omega_0: frequency of an optional spring binding each electron.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10

# Input data: composition, standard atomic weights (g/mol), density (g/cm^3)
atoms = {"C": 8, "H": 8, "O": 1}
atomic_weight = {"C": 12.011, "H": 1.008, "O": 15.999}
atomic_number = {"C": 6, "H": 1, "O": 8}
core_electrons = {"C": 2, "H": 0, "O": 2}
mass_density = 1.16

total_electrons = sum(atoms[a] * atomic_number[a] for a in atoms)
valence = sum(atoms[a] * (atomic_number[a] - core_electrons[a])
              for a in atoms)

# Independent count from the bonds of the repeat unit -CH2-CH(C6H4OH)-
bond_pairs = {
    "ring C-C sigma": 6, "ring pi": 3, "ring to chain": 1,
    "chain C-C inside unit": 1, "chain C-C to next unit": 1,
    "C-O": 1, "O-H": 1, "ring C-H": 4, "chain C-H": 3}
lone_pairs = 2
number_bonds = sum(bond_pairs.values())
assert valence == 2 * (number_bonds + lone_pairs) == 46

molar_mass = sum(atoms[a] * atomic_weight[a] for a in atoms)
unit_volume = molar_mass / (mass_density * const.N_A) * 1e24  # angstrom^3
density_A = valence / unit_volume
density_au = density_A * BOHR_A**3


def plasmon_ev(electrons, rho):
    """Free-electron formula, with rho in g/cm^3 and the result in eV."""
    volume_A = molar_mass / (rho * const.N_A) * 1e24
    n_au = electrons / volume_A * BOHR_A**3
    return HARTREE_EV * np.sqrt(4 * np.pi * n_au)


energy = plasmon_ev(valence, mass_density)
assert round(energy) == 19

# The same quantity in SI units, starting from kilograms and metres
density_si = valence * mass_density * 1e3 * const.N_A / (molar_mass * 1e-3)
energy_si = const.hbar * np.sqrt(
    density_si * const.e**2 / (const.epsilon_0 * const.m_e)) / const.e
assert abs(energy_si / energy - 1) < 1e-7

# Electrostatic energy of a displaced slab, from the charge to the left of x
nodes, weights = np.polynomial.legendre.leggauss(4)
SLAB = 100.0  # thickness in bohr


def field(x, s):
    background = np.clip(x, 0, SLAB)
    electrons = np.clip(x - s, 0, SLAB)
    return 4 * np.pi * density_au * (background - electrons)


def field_energy_per_electron(displacement):
    s = abs(displacement)
    edges = [0.0, s, SLAB, SLAB + s]
    area_energy = 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        half = (right - left) / 2
        x = (right + left) / 2 + half * nodes
        area_energy += half * np.sum(weights * field(x, s)**2) / (8 * np.pi)
    return area_energy / (density_au * SLAB)


test_shift = 0.01
field_inside = field(SLAB / 2, test_shift)
assert abs(field_inside / (4 * np.pi * density_au * test_shift) - 1) < 1e-9
energy_ratio = (field_energy_per_electron(test_shift)
                / (2 * np.pi * density_au * test_shift**2))
assert abs(energy_ratio - 1) < test_shift / SLAB


def level_spacings(number, spring_frequency=0.0):
    """Lowest two spacings in eV of the collective Hamiltonian."""
    s = np.linspace(-6, 6, 601) / np.sqrt(number)
    step = s[1] - s[0]
    potential = number * np.array([field_energy_per_electron(v) for v in s])
    potential += 0.5 * number * spring_frequency**2 * s**2
    diagonal = 1 / (number * step**2) + potential
    off_diagonal = np.full(len(s) - 1, -0.5 / (number * step**2))
    levels = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                              select="i", select_range=(0, 2))
    return np.diff(levels) * HARTREE_EV


# Tolerance covers the second-order finite-difference error of the grid.
spacing_small = level_spacings(1e9)
spacing_large = level_spacings(1e11)
for spacings in (spacing_small, spacing_large):
    assert np.max(np.abs(spacings / energy - 1)) < 2e-4

omega_0_ev = 7.0
bound_formula = np.hypot(energy, omega_0_ev)
bound_spacings = level_spacings(1e9, omega_0_ev / HARTREE_EV)
assert np.max(np.abs(bound_spacings / bound_formula - 1)) < 2e-4
assert bound_spacings[0] > spacing_small[0]

# Density sensitivity and the effect of wrongly counting core electrons
energy_denser = plasmon_ev(valence, 1.05 * mass_density)
relative_change = energy_denser / energy - 1
assert abs(relative_change - 0.025) < 0.001
energy_all = plasmon_ev(total_electrons, mass_density)
assert energy_all > energy + 3


def atomic_bindings(symbol):
    """Weakest 1s and 2s UHF binding energies over both spins, in eV."""
    atom = gto.M(atom=symbol + " 0 0 0", basis="cc-pvdz", spin=2, verbose=0)
    mean_field = scf.UHF(atom)
    mean_field.chkfile = None
    mean_field.kernel()
    assert mean_field.converged
    orbital = np.array(mean_field.mo_energy)
    return -np.max(orbital[:, :2], axis=0) * HARTREE_EV


carbon_1s, carbon_2s = atomic_bindings("C")
oxygen_1s, oxygen_2s = atomic_bindings("O")
assert min(carbon_1s, oxygen_1s) > 10 * energy
assert oxygen_2s > energy

print(f"Mass density: {mass_density:.2f} g/cm^3")
for a in atoms:
    print(f"Atomic weight of {a}: {atomic_weight[a]:.3f} g/mol")
print(f"Molar mass of repeat unit: {molar_mass:.3f} g/mol")
print(f"Avogadro constant: {const.N_A:.6e} 1/mol")
print(f"All electrons per unit: {total_electrons}")
print(f"Valence electrons per unit: {valence}")
print(f"Bonding pairs per unit: {number_bonds}")
print(f"Lone pairs per unit: {lone_pairs}")
print(f"Volume per repeat unit: {unit_volume:.2f} angstrom^3")
print(f"Valence density n: {density_A:.5f} 1/angstrom^3")
print(f"Bohr radius a0: {BOHR_A:.6f} angstrom")
print(f"Hartree energy: {HARTREE_EV:.5f} eV")
print(f"n*a0^3: {density_au:.6f} (dimensionless)")
print(f"4*pi*n*a0^3: {4*np.pi*density_au:.5f} (dimensionless)")
print(f"Plasmon energy: {energy:.3f} eV")
print(f"Plasmon energy: {energy/HARTREE_EV:.4f} hartree")
print(f"Plasmon energy, rounded: {energy:.0f} eV")
print(f"Plasmon energy from SI formula: {energy_si:.3f} eV")
print(f"Slab thickness in test: {SLAB*BOHR_A:.2f} angstrom")
print(f"First level spacing, N=1e9: {spacing_small[0]:.3f} eV")
print(f"Second level spacing, N=1e9: {spacing_small[1]:.3f} eV")
print(f"First level spacing, N=1e11: {spacing_large[0]:.3f} eV")
print(f"Energy at 5% higher density: {energy_denser:.3f} eV")
print(f"Relative energy change: {100*relative_change:.2f} %")
print(f"Energy if all electrons counted: {energy_all:.2f} eV")
print(f"Model spring energy: {omega_0_ev:.1f} eV")
print(f"Shifted energy, formula: {bound_formula:.3f} eV")
print(f"Shifted energy, diagonalization: {bound_spacings[0]:.3f} eV")
print("Atomic bindings: UHF/cc-pVDZ, weaker-bound spin")
print(f"C 1s binding: {carbon_1s:.1f} eV")
print(f"C 2s binding: {carbon_2s:.1f} eV")
print(f"O 1s binding: {oxygen_1s:.1f} eV")
print(f"O 2s binding: {oxygen_2s:.1f} eV")
print("checks complete")
```

It prints:

```
Mass density: 1.16 g/cm^3
Atomic weight of C: 12.011 g/mol
Atomic weight of H: 1.008 g/mol
Atomic weight of O: 15.999 g/mol
Molar mass of repeat unit: 120.151 g/mol
Avogadro constant: 6.022141e+23 1/mol
All electrons per unit: 64
Valence electrons per unit: 46
Bonding pairs per unit: 21
Lone pairs per unit: 2
Volume per repeat unit: 172.00 angstrom^3
Valence density n: 0.26745 1/angstrom^3
Bohr radius a0: 0.529177 angstrom
Hartree energy: 27.21139 eV
n*a0^3: 0.039632 (dimensionless)
4*pi*n*a0^3: 0.49803 (dimensionless)
Plasmon energy: 19.203 eV
Plasmon energy: 0.7057 hartree
Plasmon energy, rounded: 19 eV
Plasmon energy from SI formula: 19.203 eV
Slab thickness in test: 52.92 angstrom
First level spacing, N=1e9: 19.203 eV
Second level spacing, N=1e9: 19.202 eV
First level spacing, N=1e11: 19.203 eV
Energy at 5% higher density: 19.678 eV
Relative energy change: 2.47 %
Energy if all electrons counted: 22.65 eV
Model spring energy: 7.0 eV
Shifted energy, formula: 20.439 eV
Shifted energy, diagonalization: 20.439 eV
Atomic bindings: UHF/cc-pVDZ, weaker-bound spin
C 1s binding: 307.4 eV
C 2s binding: 15.9 eV
O 1s binding: 561.2 eV
O 2s binding: 29.2 eV
checks complete
```
